# Freeze-Out of Acceptors: From Half to Full Ionization Energy: test program

```python
"""
Freeze-out of holes in a bulk semiconductor with acceptors and few donors.

Result under test: with p1 = (Nv/g) exp(-EA/kT), the hole density p obeys
    -d ln p / d(1/kT) = s (EA + 1.5 kT),
    s = (1/2) [1 + (ND - p1) / sqrt((ND - p1)^2 + 4 p1 NA)],
so s = 1/2 without donors (cold limit) and s -> 1 with any donors (cold limit).

Symbols: NA, ND acceptor and donor densities (cm^-3); K = ND/NA;
EA ionization energy (eV); g degeneracy of the neutral acceptor;
Nv effective density of states of the valence band (cm^-3);
mu Fermi level above the valence band edge (eV).
Independent roads: (1) numerical neutrality with Fermi-Dirac holes, donor
occupation and electrons; (2) canonical sum over states of a finite sample.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

K_EV = const.k / const.e
NA = 1.0e16
EA = 0.045
G_ACC = 4.0
MASS = 0.6
GAP = 1.17
DONOR_DEPTH = 0.045
EPS_R = 11.7
RATIOS = (0.0, 1e-4, 1e-2)


# ---------- derived formulas ----------
def nv_formula(T):
    return 2e-6 * (2 * np.pi * MASS * const.m_e * const.k * T / const.h**2)**1.5


def p1_formula(T):
    return nv_formula(T) / G_ACC * np.exp(-EA / (K_EV * T))


def p_formula(T, nd):
    p1 = p1_formula(T)
    b = nd + p1
    return 2 * p1 * (NA - nd) / (b + np.sqrt(b * b + 4 * p1 * (NA - nd)))


def s_formula(T, nd):
    p1 = p1_formula(T)
    return 0.5 * (1 + (nd - p1) / np.sqrt((nd - p1)**2 + 4 * p1 * NA))


def temperature_of_p1(target):
    return brentq(lambda T: np.log(p1_formula(T) / target), 5.0, 400.0,
                  xtol=1e-11)


# ---------- road 1: full numerical neutrality ----------
nodes, weights = np.polynomial.legendre.leggauss(80)
Y = 3.5 * (nodes + 1)      # square root of (hole energy / kT), from 0 to 7
W = 3.5 * weights


def band_density_scaled(T, u):
    """Hole density times exp(u), u = mu/kT, from the density of states."""
    kt = const.k * T
    dos = (2 * MASS * const.m_e)**1.5 / (2 * np.pi**2 * const.hbar**3)
    integral = np.sum(W * 2 * Y**2 / (np.exp(-u) + np.exp(Y**2)))
    return 1e-6 * dos * kt**1.5 * integral


def full_solution(T, nd):
    kt = K_EV * T

    def imbalance(mu):
        holes = np.exp(-mu / kt) * band_density_scaled(T, mu / kt)
        electrons = nv_formula(T) * np.exp(-(GAP - mu) / kt)
        acc_minus = NA / (1 + G_ACC * np.exp((EA - mu) / kt))
        don_plus = nd / (1 + 2 * np.exp((mu - GAP + DONOR_DEPTH) / kt))
        return np.log(holes + don_plus) - np.log(electrons + acc_minus)

    mu = brentq(imbalance, 0.0, 0.6, xtol=1e-16, rtol=1e-14)
    return np.exp(-mu / kt) * band_density_scaled(T, mu / kt), mu


def full_slope(T, nd, h=1e-3):
    """-d ln p / d(1/kT) in eV by central difference."""
    colder = np.log(full_solution(T / (1 + h), nd)[0])
    warmer = np.log(full_solution(T / (1 - h), nd)[0])
    return -(colder - warmer) * K_EV * T / (2 * h)


def full_s(T, nd):
    return full_slope(T, nd) / (EA + 1.5 * K_EV * T)


# ---------- road 2: canonical sum over a finite sample ----------
M_SITES = 10**7


def canonical(T, ratio):
    """Mean number of free holes and variance/mean, closed sample."""
    donors = round(ratio * M_SITES)
    volume = M_SITES / NA
    j = np.arange(0, 200001, dtype=float)
    one_hole_states = band_density_scaled(T, np.inf) * volume
    log_w = (-gammaln(donors + j + 1) - gammaln(M_SITES - donors - j + 1)
             - gammaln(j + 1)
             + j * (np.log(one_hole_states / G_ACC) - EA / (K_EV * T)))
    w = np.exp(log_w - log_w.max())
    assert w[-1] < 1e-30
    w /= w.sum()
    mean = np.sum(w * j)
    return mean, np.sum(w * (j - mean)**2) / mean


print(f"NA = {NA:.1e} cm^-3, EA = {EA*1e3:.1f} meV, g = {G_ACC:.0f}")
print(f"hole mass = {MASS} m_e, Nv(300 K) = {nv_formula(300):.3e} cm^-3")

# densities and slopes against the full numerical solution
TEMPS = (15., 20., 25., 30., 40., 60., 100.)
worst_p = worst_slope = 0.0
for T in TEMPS:
    for r in RATIOS:
        nd = r * NA
        err_p = abs(p_formula(T, nd) / full_solution(T, nd)[0] - 1)
        slope = s_formula(T, nd) * (EA + 1.5 * K_EV * T)
        err_s = abs(slope / full_slope(T, nd) - 1)
        worst_p, worst_slope = max(worst_p, err_p), max(worst_slope, err_s)
# tolerance: Boltzmann statistics is off by about 0.35 p/Nv, below 1e-3 here
assert worst_p < 3e-3 and worst_slope < 3e-3

print("Densities in cm^-3: T(K), p1, p for K = 0, 1e-4, 1e-2")
for T in TEMPS:
    row = " ".join(f"{p_formula(T, r*NA):.3e}" for r in RATIOS)
    print(f"{T:5.0f} {p1_formula(T):.3e} {row}")
print("T(K), s for K = 0, 1e-4, 1e-2, then slopes in meV")
for T in TEMPS:
    ss = [s_formula(T, r * NA) for r in RATIOS]
    row = " ".join(f"{x:.4f}" for x in ss)
    row2 = " ".join(f"{1e3*x*(EA+1.5*K_EV*T):.2f}" for x in ss)
    print(f"{T:5.0f} {row} | {row2}")
print(f"largest rel. error vs full solution: p {worst_p:.1e}, "
      f"slope {worst_slope:.1e}")

# canonical counting: mean and variance/mean
print(f"Canonical sum, {M_SITES:.0e} acceptors: K, T(K), mean j, p*V, var/mean, s")
for r, T in ((0.0, 25.), (1e-4, 20.), (1e-4, 25.), (1e-4, 40.), (1e-2, 40.)):
    mean, fano = canonical(T, r)
    expected = p_formula(T, r * NA) * M_SITES / NA
    s = s_formula(T, r * NA)
    # tolerance: finite-sample corrections of order 1/(number of ions)
    assert abs(mean / expected - 1) < 4e-3 and abs(fano / s - 1) < 4e-3
    print(f"{r:.0e} {T:.0f} {mean:.2f} {expected:.2f} {fano:.4f} {s:.4f}")

# limiting laws
nd = 1e-4 * NA
half_law = np.sqrt(NA * p1_formula(40.))
full_law = p1_formula(20.) * (NA - nd) / nd
assert abs(half_law / full_solution(40., nd)[0] - 1) < 0.02
assert abs(full_law / full_solution(20., nd)[0] - 1) < 0.01
print(f"K=1e-4: half law at 40 K {half_law:.3e}, "
      f"full law at 20 K {full_law:.3e} cm^-3")

# crossover, half-slope point and width of the half-slope range
DELTA = 0.05
for r in RATIOS[1:]:
    nd = r * NA
    t_cross = temperature_of_p1(2 * nd**2 / (NA - 2 * nd))
    assert abs(full_solution(t_cross, nd)[0] / nd - 1) < 3e-3
    t_half = temperature_of_p1(nd)
    p_half = np.sqrt(NA * nd) - nd
    assert abs(full_solution(t_half, nd)[0] / p_half - 1) < 3e-3
    assert abs(full_s(t_half, nd) - 0.5) < 1.5e-3
    y = 2 * np.arcsinh(2 * DELTA / np.sqrt(r * (1 - 4 * DELTA**2)))
    t_low = temperature_of_p1(nd * np.exp(-y))
    t_high = temperature_of_p1(nd * np.exp(y))
    assert abs(full_s(t_low, nd) - 0.5 - DELTA) < 1.5e-3
    assert abs(full_s(t_high, nd) - 0.5 + DELTA) < 1.5e-3
    print(f"K={r:.0e}: p=ND at {t_cross:.2f} K, s there "
          f"{s_formula(t_cross, nd):.4f}")
    print(f"  s=1/2 at {t_half:.2f} K, p there {p_half:.3e} cm^-3")
    print(f"  s from 0.55 to 0.45: {t_low:.2f} K to {t_high:.2f} K, y={y:.3f}")

# Fermi level in the cold limit
T = 12.0
kt = K_EV * T
mu_unc = EA / 2 + kt / 2 * np.log(G_ACC * nv_formula(T) / NA)
nd = 1e-4 * NA
mu_comp = EA + kt * np.log(G_ACC * nd / (NA - nd))
assert abs(mu_unc - full_solution(T, 0.0)[1]) < 1e-5
assert abs(mu_comp - full_solution(T, nd)[1]) < 1e-5
print(f"mu - Ev at 12 K: K=0 {mu_unc*1e3:.2f} meV, "
      f"K=1e-4 {mu_comp*1e3:.2f} meV")

# small-signal relaxation rate of the hole density
CAPTURE = 1e-6     # cm^3/s, rough


def relaxation_rate(T, nd):
    return CAPTURE * (2 * p_formula(T, nd) + nd + p1_formula(T))


def net_emission(p, T, nd):
    return CAPTURE * (p1_formula(T) * (NA - nd - p) - p * (p + nd))


p_eq = p_formula(40., nd)
dp = 1e-3 * p_eq
numeric_rate = -(net_emission(p_eq + dp, 40., nd)
                 - net_emission(p_eq - dp, 40., nd)) / (2 * dp)
assert abs(numeric_rate / relaxation_rate(40., nd) - 1) < 1e-6

# sizes of neglected effects
print("Neglected effects (rough inputs):")
print(f"p/Nv at 100 K, K=0: {p_formula(100., 0.)/nv_formula(100.):.2e}")
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R)      # V m
shift = coulomb * (NA * 1e6)**(1 / 3)
print(f"Coulomb scale at spacing NA^(-1/3): {shift*1e3:.2f} meV "
      f"= {shift/EA:.3f} EA")
radius = coulomb / (2 * EA)
mott = (0.25 / radius)**3 * 1e-6
print(f"bound radius {radius*1e9:.2f} nm, Mott density {mott:.1e} cm^-3, "
      f"NA/Mott {NA/mott:.1e}")
EXCITED = 0.030
print(f"one excited level/ground weight (gap {EXCITED*1e3:.0f} meV, equal g): 40 K "
      f"{np.exp(-EXCITED/(K_EV*40)):.1e}, 100 K "
      f"{np.exp(-EXCITED/(K_EV*100)):.1e}")
MASS_WARM = 0.8
mass_power = np.log(MASS_WARM / MASS) / np.log(100 / 30)
print(f"mass {MASS} to {MASS_WARM} from 30 to 100 K: half-law p times "
      f"{(MASS_WARM/MASS)**0.75:.3f},")
print(f"  half slope at 60 K up by {0.75*K_EV*60*mass_power*1e3:.2f} meV")
field_release = EA**2 / (4 * coulomb)                         # V/m
BENDING = 1.1
field_surface = np.sqrt(2 * const.e * NA * 1e6 * BENDING
                        / (EPS_R * const.epsilon_0))
print(f"field lowering barrier by EA: {field_release*1e-8:.4f} MV/cm")
print(f"depletion surface field at {BENDING} V: {field_surface*1e-8:.4f} MV/cm")
print(f"4.2 K: p = {p_formula(4.2, 0.):.1e} (K=0), "
      f"{p_formula(4.2, nd):.1e} (K=1e-4) cm^-3")
print(f"capture {CAPTURE:.0e} cm^3/s: small-signal relaxation at 4.2 K "
      f"{1/relaxation_rate(4.2, 0.):.1e} s (K=0), "
      f"{1/relaxation_rate(4.2, nd):.1e} s (K=1e-4)")

print("all tests passed")
```

Output:

```
NA = 1.0e+16 cm^-3, EA = 45.0 meV, g = 4
hole mass = 0.6 m_e, Nv(300 K) = 1.166e+19 cm^-3
Densities in cm^-3: T(K), p1, p for K = 0, 1e-4, 1e-2
   15 2.477e+01 4.977e+08 2.476e+05 2.452e+03
   20 2.297e+05 4.792e+10 2.291e+09 2.274e+07
   25 5.948e+07 7.712e+11 4.191e+11 5.888e+09
   30 2.541e+09 5.040e+12 4.565e+12 2.510e+11
   40 3.037e+11 5.495e+13 5.446e+13 2.415e+13
   60 4.330e+13 6.367e+14 6.362e+14 5.870e+14
  100 3.028e+15 4.193e+15 4.193e+15 4.130e+15
T(K), s for K = 0, 1e-4, 1e-2, then slopes in meV
   15 0.5000 1.0000 1.0000 | 23.47 46.94 46.94
   20 0.5000 0.9977 1.0000 | 23.79 47.48 47.59
   25 0.5000 0.7720 0.9999 | 24.11 37.23 48.23
   30 0.4999 0.5492 0.9975 | 24.43 26.84 48.75
   40 0.4986 0.5032 0.8354 | 25.02 25.24 41.91
   60 0.4836 0.4839 0.5215 | 25.51 25.53 27.51
  100 0.3674 0.3674 0.3714 | 21.28 21.28 21.52
largest rel. error vs full solution: p 2.4e-04, slope 6.9e-05
Canonical sum, 1e+07 acceptors: K, T(K), mean j, p*V, var/mean, s
0e+00 25 770.95 771.20 0.5001 0.5000
1e-04 20 2.29 2.29 0.9977 0.9977
1e-04 25 418.90 419.08 0.7722 0.7720
1e-04 40 54454.94 54455.19 0.5032 0.5032
1e-02 40 24154.84 24154.98 0.8354 0.8354
K=1e-4: half law at 40 K 5.511e+13, full law at 20 K 2.296e+09 cm^-3
K=1e-04: p=ND at 26.43 K, s there 0.6666
  s=1/2 at 43.55 K, p there 9.900e+13 cm^-3
  s from 0.55 to 0.45: 29.95 K to 76.47 K, y=6.006
K=1e-02: p=ND at 45.97 K, s there 0.6622
  s=1/2 at 65.33 K, p there 9.000e+14 cm^-3
  s from 0.55 to 0.45: 54.94 K to 80.00 K, y=1.770
mu - Ev at 12 K: K=0 24.37 meV, K=1e-4 36.91 meV
Neglected effects (rough inputs):
p/Nv at 100 K, K=0: 1.87e-03
Coulomb scale at spacing NA^(-1/3): 2.65 meV = 0.059 EA
bound radius 1.37 nm, Mott density 6.1e+18 cm^-3, NA/Mott 1.6e-03
one excited level/ground weight (gap 30 meV, equal g): 40 K 1.7e-04, 100 K 3.1e-02
mass 0.6 to 0.8 from 30 to 100 K: half-law p times 1.241,
  half slope at 60 K up by 0.93 meV
field lowering barrier by EA: 0.0411 MV/cm
depletion surface field at 1.1 V: 0.0583 MV/cm
4.2 K: p = 7.0e-12 (K=0), 4.9e-35 (K=1e-4) cm^-3
capture 1e-06 cm^3/s: small-signal relaxation at 4.2 K 7.2e+16 s (K=0), 1.0e-06 s (K=1e-4)
all tests passed
```
